Methyl Loss per Aluminium from the Microbalance Mass Ratio, part 1

(Sections cited here and not found follow in the second part.)

## First half: the result from the composition of the solid

### What the bare mass trace fails to say

Suppose that a quartz microbalance in an alumina deposition chamber gains 32.54 ng/cm² during the trimethylaluminium pulse, and that its total gain after the following water pulse is 34.38 ng/cm². The water pulse has added 1.84 ng/cm², about one twentieth of the total. Read as a measure of how much chemistry happened, these numbers mislead: they suggest that water did almost nothing. In fact, if the film grows steadily as clean oxide, the water pulse replaced on average about one and a half methyl groups per aluminium atom. It looks idle because a methyl group and the hydroxyl group that replaces it have nearly the same mass.

The trace also does not show directly how the precursor was bound. A molecule Al(CH₃)₃ may lose one methyl group on reaching the surface, or two, or three, and the mass gained in the metal pulse depends both on this loss and on the number of molecules that stayed. One mass cannot determine two unknowns. The mass of the complete cycle supplies the second equation, because it counts the aluminium atoms if the composition of the added film is known.

The quantity sought is x, the mean number of methyl groups lost from the surface during the metal pulse and its purge, per aluminium atom added. A methyl group that moves from the arriving aluminium to a neighbouring surface atom is not lost, since the balance still weighs it. Thus x is a net mean and need not be an integer. It does not say how many bonds any particular molecule formed.

### From frequency steps to a mass ratio

The balance is read on three plateaus: before the metal pulse, after the metal pulse and its purge, and after the water pulse and its purge. Let m_A be the mass gained between the first and second plateaus, and m_C the mass gained between the first and third. Both are masses per area, and the ratio is

R = m_A/m_C.

What is measured is the resonance frequency of a quartz plate. To see when frequency steps may replace masses, consider shear vibrations of a quartz plate of thickness t_q carrying a rigid elastic film of thickness t. Let ρ be density, v shear-wave speed and Z = ρv, with subscripts q and f for quartz and film. At angular frequency ω the wave numbers are k_q = ω/v_q and k_f = ω/v_f.

The outer surfaces carry no shear stress. With the interface at z = 0, the displacement is therefore

u = A cos[k_q(z + t_q)] in the quartz,

u = B cos[k_f(z − t)] in the film.

The stress is ρv² du/dz. At the interface, displacement and stress are continuous:

A cos(k_q t_q) = B cos(k_f t),

−Z_q ω A sin(k_q t_q) = Z_f ω B sin(k_f t).

Dividing the second equation by the first gives

Z_q tan(k_q t_q) + Z_f tan(k_f t) = 0.

The bare plate has its fundamental frequency f_q = v_q/(2t_q). Write the loaded frequency as f = f_q(1 − δ). Then k_q t_q = π(1 − δ), whose tangent is −tan(πδ), and

Z_q tan(πδ) = Z_f tan[2πf_q(1 − δ)t/v_f].

For a thin film both arguments are small and each tangent may be replaced by its argument. Since Z_f/v_f = ρ_f, and since the areal mass of the quartz is m_q = ρ_q t_q = Z_q/(2f_q), this becomes

δ = s(1 − δ), with s = ρ_f t/m_q,

so that

δ = s/(1 + s).

For s much smaller than one, δ = s to leading order. A mass step Δm then gives the frequency step

Δf = −f_q Δm/m_q.

The minus sign says that added mass lowers the frequency. Both steps of one cycle contain the same factor, so

R = Δf_A/Δf_C.

A rough surface has more real area than its projection. This multiplies both masses by the same factor, provided that the area does not change appreciably during one cycle, and the factor cancels too.

An old film on the crystal changes the sensitivity but hardly changes R. If the load is s₀ at the start, and the two steps add a = m_A/m_q and c = m_C/m_q, then

δ(s₀ + a) − δ(s₀) = a/[(1 + s₀)(1 + s₀ + a)],

and likewise for c. The ratio of the two shifts is

(a/c)(1 + s₀ + c)/(1 + s₀ + a) ≈ (a/c)(1 + c − a).

For an old film of 100 nm with density 3000 kg/m³, the load is 30 000 ng/cm². The 6 MHz crystal used below has m_q = 73.67 mg/cm², so s₀ = 4.07 × 10⁻⁴. The slope of δ is 1/(1 + s₀)², about 1 − 2s₀, which makes a single mass step too small by about 8.1 × 10⁻⁴ of its value. The ratio is wrong by c − a = 1.84/(7.367 × 10⁷) = 2.5 × 10⁻⁸ of its value. A numerical solution of the equation with the full tangents gives the same two sizes.

This cancellation does not extend to a change in frequency that has nothing to do with mass, such as a temperature change between plateaus. That error is treated in the second half.

### The valence rule

The first derivation asks only what has been added to the solid on each plateau. It uses the usual valences: aluminium counts +3, hydroxyl hydrogen +1, oxygen −2 and a methyl group −1. The matter added between two plateaus must have total valence zero if all atoms keep these valences and the surface begins and ends neutral:

3 ΔN(Al) + ΔN(H) − 2 ΔN(O) − ΔN(CH₃) = 0.

Here N(H) counts only hydrogen bound to oxygen. The three hydrogen atoms of a methyl group belong to that group.

Let n be the number of moles of aluminium added per area in the cycle. Assume that it is all present after the metal pulse and stays through the water pulse. Assume also that no intact precursor is merely physisorbed on the second plateau.

### The metal pulse

During the metal pulse, n moles of aluminium arrive with 3n moles of methyl groups. By the definition of x, xn of these have left by the second plateau. The precursor brings no oxygen, and we assume that none leaves the solid, for example as water from condensing hydroxyls. Thus, per aluminium atom,

ΔN(Al) = 1, ΔN(CH₃) = 3 − x, ΔN(O) = 0.

The valence rule fixes the remaining change:

3 + ΔN(H) − (3 − x) = 0,

ΔN(H) = −x.

The solid therefore loses one hydroxyl hydrogen for each methyl group lost. This is what happens when they leave together as methane, but the composition argument did not need the identity of the gas. With M denoting molar mass,

m_A = n[M(Al) + (3 − x)M(CH₃) − xM(H)].

Collect the terms proportional to x:

m_A = n{M(Al) + 3M(CH₃) − x[M(CH₃) + M(H)]}.

The first two terms are the molar mass M_T of Al(CH₃)₃. The square bracket is the molar mass M_m of methane. Hence

m_A = n(M_T − xM_m).

A larger loss of ligands makes the metal pulse lighter at fixed n. This is the term through which the balance senses x.

If methyl groups left without hydrogen, for example by pairing into ethane while the hydroxyls stayed intact, the aluminium left behind would not have its usual valence. The mass lost per methyl would then be M(CH₃) and not M_m, and the formula would fail.

### The complete cycle

Let the matter added in the full cycle contain, per aluminium atom, o oxygen atoms, h hydroxyl hydrogen atoms and q methyl groups. These are net changes in the whole solid, including its surface. A negative h means that the surface ended with fewer hydroxyl groups than it had at the start. The valence rule reads

3 + h − 2o − q = 0,

so

o = (3 + h − q)/2.

The mass added per mole of aluminium is

μ = M(Al) + oM(O) + hM(H) + qM(CH₃).

Insert o and collect terms:

μ = M(Al) + (3/2)M(O) + h[M(H) + M(O)/2] + q[M(CH₃) − M(O)/2].

The first two terms are half the molar mass of Al₂O₃; call this M_ox. The coefficient of h is half the molar mass M_w of water. In the coefficient of q, add and subtract M(H):

M(CH₃) − M(O)/2 = [M(CH₃) + M(H)] − [M(H) + M(O)/2] = M_m − M_w/2.

Therefore

μ = M_ox + hM_w/2 + q(M_m − M_w/2),

m_C = nμ.

Dividing m_A by m_C removes n:

R = (M_T − xM_m)/μ.

Multiplying by μ and solving for x gives the general result

x = (M_T − Rμ)/M_m.

In stationary, clean growth the surface returns to the same hydroxyl inventory, no hydrogen is buried and no methyl remains. Then h = q = 0, μ = M_ox, and

x = (M_T − RM_ox)/M_m.

With M_T = 72.087, M_ox = 50.980 and M_m = 16.043 g/mol,

x = (72.087 − 50.980R)/16.043.

### What values the ratio can take

The relation is a falling straight line. At x = 0 the whole precursor remains and R = 72.087/50.980 = 1.414. The ratio exceeds one because the methyl groups weigh more than the oxygen that finally replaces them. At x = 3 all methyl groups have gone and R = (72.087 − 48.129)/50.980 = 0.470. A measured ratio outside the interval from 0.470 to 1.414 contradicts at least one assumption of clean stationary growth or of the reading. A ratio inside it does not prove the assumptions.

The slope is

dx/dR = −M_ox/M_m = −3.178.

An error of 0.01 in R thus moves x by about 0.03. To keep the error in x below 0.05, half a unit of its first decimal, the ratio must be known within about 0.016.

### A worked reading

Take a 6.0 MHz crystal at 450 K with chosen steps Δf_A = −2.65 Hz and Δf_C = −2.80 Hz. The quartz density is 2650 kg/m³ and its shear speed 3336 m/s, so

m_q = 2650 × 3336/(2 × 6.0 × 10⁶) kg/m² = 0.7367 kg/m² = 73.67 mg/cm².

One hertz corresponds to 73.67 mg/cm² divided by 6.0 × 10⁶, or 12.278 ng/cm². This gives the gains quoted at the start:

m_A = 2.65 × 12.278 = 32.54 ng/cm²,

m_C = 2.80 × 12.278 = 34.38 ng/cm².

The ratio needs no calibration:

R = 2.65/2.80 = 0.9464,

x = (72.087 − 48.249)/16.043 = 1.486.

On average 1.49 methyl groups are lost per aluminium in the metal pulse, and 3 − x = 1.51 remain for the water pulse.

The absolute mass also gives the aluminium density, but now the calibration and the true surface area matter. Dividing 34.38 ng/cm² by 50.980 g/mol and multiplying by Avogadro's number gives 4.06 aluminium atoms per nm² of projected area. On a rough surface the number per true area is smaller. The methyl groups lost number 1.486 × 4.06 = 6.03 per nm². With a film density of 3000 kg/m³, the growth is 0.115 nm per cycle.

### The error made when the film is not clean or not stationary

If h and q are ignored, the simple formula returns an apparent value

x_app = (M_T − RM_ox)/M_m.

Subtract the general result at the same measured R:

x_app − x = R(μ − M_ox)/M_m.

With the explicit form of μ this is

x_app − x = R[hM_w/2 + q(M_m − M_w/2)]/M_m.

Since M_m exceeds M_w/2, retained hydrogen and retained methyl both make x_app too large. A net loss of hydroxyl groups makes it too small. The ratio alone cannot reveal which case applies: one number cannot determine x, h and q together.

## Second half: the result from the reactions, and a comparison

### Symbols and results carried over

The mass gained in the metal pulse is m_A, that of the complete cycle is m_C, and R = m_A/m_C. The number of moles of aluminium added per area is n, and x is the mean number of methyl groups lost per aluminium in the metal pulse. The molar masses are M_T for Al(CH₃)₃, M_m for methane, M_w for water and M_ox for half a formula unit of Al₂O₃. Net retained hydroxyl hydrogen and methyl, per aluminium, are h and q. The first half found

x = (M_T − Rμ)/M_m, with μ = M_ox + hM_w/2 + q(M_m − M_w/2),

and, for h = q = 0,

x = (M_T − RM_ox)/M_m.

The second derivation does not start from the composition of the film. It follows the molecules that enter and leave the solid, and it obtains M_ox from the balance of surface groups.

### The reactions

In the metal pulse the surface takes up Al(CH₃)₃. Some methyl groups react with surface hydroxyls and leave as methane. Per aluminium atom, the average event is

Al(CH₃)₃ + x OH(surface) → x O–Al links + (3 − x) CH₃(surface) + x CH₄.

One precursor molecule enters and x methane molecules leave, so

m_A = n(M_T − xM_m).

In the water pulse two kinds of process are admitted. The first is exchange:

CH₃(surface) + H₂O → OH(surface) + CH₄.

Each exchange changes the mass by M_w − M_m = 18.015 − 16.043 = 1.972 g/mol. This small difference is why the water pulse looks idle on the balance.

The second is condensation of two hydroxyl groups:

2 OH(surface) → O(bridge) + H₂O.

It removes M_w. Its reverse, the hydrolysis of an oxygen bridge, adds M_w. Let w be the number of condensations minus the number of hydrolyses, per aluminium atom added. A negative w means that hydrolysis prevails.

The composition of the solid has given x from the mass ratio R, and the surface reactions for a second derivation have been set out. It remains to derive x from these reactions, compare the two derivations and estimate the errors of a reading.

Numerical values quoted here were computed with a short program.
